# Why Mott-Littleton relaxation seeks zero inner forces, not an energy minimum: test program

```python
"""
Mott-Littleton embedding: zero force on inner ions versus minimum of energy.

Result under test. Inner displacements x, outer displacements y,
    E(x,y) = E1(x) + E2(x,y) + E3(y),  E3 quadratic in y.
Eliminating E3 by outer equilibrium gives the working energy
    Ew = E1 + E2 - (1/2) y . dE2/dy.
If y is only approximate, the minimum of Ew generally leaves forces on
the inner ions. For frozen y and linear coupling Ew counts only half of
the force that the outer displacements exert on the inner ions.

Toy: one arm of a mirror-symmetric chain of ions n = 1..N, impurity fixed
at n = 0, on-site springs K, neighbour springs G, loads F_n from the extra
charge of the impurity. Internal units: nm, eV. Outward is positive.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import fsolve

# ---------- model parameters (illustrative; K and G too soft for MgO) ------
N = 200
SPACING = 0.21          # nm
ION_CHARGE = 2.0        # magnitude, in e
EXTRA_CHARGE = 1.0      # of the impurity, in e
EPS_EL = 3.0            # electronic screening
K = 800.0               # eV/nm^2
G = 200.0               # eV/nm^2
RHO = 0.03              # nm, range of neighbour repulsion
TEMPERATURE = 300.0     # K

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9 / EPS_EL  # eV nm
site = np.arange(1, N + 1)
charge = ION_CHARGE * (-1.0) ** site      # n = 1 is an anion
radius = SPACING * site
load = coulomb * EXTRA_CHARGE * charge / radius**2
kappa = K + 4 * G                         # stiffness of alternating motion
far_rule = load / kappa                   # far-field outer displacements


def harmonic_lattice(u):
    stretch = np.diff(np.concatenate(([0.0], u, [0.0])))
    return 0.5 * K * (u @ u) + 0.5 * G * (stretch @ stretch)


def total_energy(x, y, anharmonic=False):
    u = np.concatenate((x, y))
    if not anharmonic:
        return harmonic_lattice(u) - load @ u
    stretch = np.diff(np.concatenate(([0.0], u, [0.0])))
    near, far = stretch[:len(x) + 1], stretch[len(x) + 1:]
    springs = G * RHO**2 * np.sum(np.exp(-near / RHO) - 1 + near / RHO)
    springs += 0.5 * G * (far @ far)
    point = coulomb * EXTRA_CHARGE * charge
    return (0.5 * K * (u @ u) + springs
            + np.sum(point / (radius + u) - point / radius))


def working_energy(x, y, anharmonic=False):
    """E1 + E2 - (1/2) y.dE2/dy, from the partition of the energy."""
    e1 = total_energy(x, 0 * y, anharmonic)

    def e2(scale):
        ys = scale * y
        outer = harmonic_lattice(np.concatenate((0 * x, ys)))
        return total_energy(x, ys, anharmonic) - e1 - outer

    t = 1e-3
    return e1 + e2(1.0) - 0.5 * (e2(1 + t) - e2(1 - t)) / (2 * t)


def gradient(fun, x, h):
    return np.array([(fun(x + d) - fun(x - d)) / (2 * h)
                     for d in h * np.eye(len(x))])


def jacobian(vec, x, h):
    return np.array([(vec(x + d) - vec(x - d)) / (2 * h)
                     for d in h * np.eye(len(x))]).T


def find_zero(vec, m, h):
    x = np.zeros(m)
    for _ in range(40):
        jac = jacobian(vec, x, h)
        step = np.linalg.solve(jac, vec(x))
        x = x - step
        if np.max(np.abs(step)) < 1e-9:
            return x, jac
    raise RuntimeError("no convergence")


def inner_gradient(x, y, h=1e-3, anharmonic=False):
    """Derivative with respect to x at frozen y (minus the force)."""
    return gradient(lambda z: total_energy(z, y, anharmonic), x, h)


def force_root(rule, m, h=1e-3, anharmonic=False):
    return find_zero(lambda x: inner_gradient(x, rule(x), h, anharmonic),
                     m, h)


def minimum(fun, m, h=1e-3):
    x, hess = find_zero(lambda z: gradient(fun, z, h), m, h)
    assert np.linalg.eigvalsh(0.5 * (hess + hess.T))[0] > 0
    return x


# ---------- exact solution of the whole harmonic chain ----------
H = (K + 2 * G) * np.eye(N) - G * (np.eye(N, k=1) + np.eye(N, k=-1))
exact = np.linalg.solve(H, load)
probe = np.cos(site) * 0.01
assert abs(0.5 * probe @ H @ probe - harmonic_lattice(probe)) < 1e-12
exact_energy = total_energy(exact[:2], exact[2:])

# far-field rule: relative error tends to 6 G / (kappa n^2)
n_far = 20
far_coefficient = (far_rule[n_far - 1] / exact[n_far - 1] - 1) * n_far**2
assert abs(far_coefficient / (6 * G / kappa) - 1) < 0.05

# ---------- main case: two inner ions ----------
M = 2
A = H[M:, M:]
C = H[:M, M:]
frozen = far_rule[M:]


def outer_load(x):
    return load[M:] - C.T @ x


def exact_rule(x):
    return np.linalg.solve(A, outer_load(x))


def frozen_rule(x):
    return frozen


def symmetric_rule(x):
    return outer_load(x) / kappa


# outer response to dipoles of displaced inner ions and their mirror images
n_out, n_in = site[M:, None], site[None, :M]
B = (2 * coulomb * charge[M:, None] * charge[None, :M] / SPACING**3
     * (1.0 / (n_out - n_in)**3 - 1.0 / (n_out + n_in)**3) / kappa)


def dipole_rule(x):
    return frozen + B @ x


# exact outer relaxation: all conditions agree
x_ref, jac_ref = force_root(exact_rule, M)
x_ref_w = minimum(lambda x: working_energy(x, exact_rule(x)), M)
x_ref_t = minimum(lambda x: total_energy(x, exact_rule(x)), M)
for candidate in (x_ref, x_ref_w, x_ref_t):
    assert np.allclose(candidate, exact[:M], atol=1e-9)
assert abs(jac_ref[0, 1] - jac_ref[1, 0]) < 1e-4

# frozen outer displacements
x_force, _ = force_root(frozen_rule, M)
x_work = minimum(lambda x: working_energy(x, frozen), M)
x_total = minimum(lambda x: total_energy(x, frozen), M)
assert np.allclose(x_total, x_force, atol=1e-9)
H11 = H[:M, :M]
assert np.allclose(x_force - exact[:M],
                   -np.linalg.solve(H11, C @ (frozen - exact[M:])), atol=1e-9)
assert np.allclose(x_work - exact[:M],
                   -np.linalg.solve(H11, C @ (frozen / 2 - exact[M:])),
                   atol=1e-9)
left_force = -inner_gradient(x_work, frozen)
outer_force = -C @ frozen
assert np.allclose(left_force, 0.5 * outer_force, atol=1e-6)
assert abs(left_force[-1]) > 0.05

work_at_force = working_energy(x_force, frozen)
work_at_min = working_energy(x_work, frozen)
full_at_force = total_energy(x_force, frozen)
imbalance = outer_load(x_force) - A @ frozen
assert abs(work_at_force - full_at_force - 0.5 * frozen @ imbalance) < 1e-9
assert full_at_force > exact_energy

# symmetric but inexact response: working energy agrees with zero force
xs_force, _ = force_root(symmetric_rule, M)
xs_work = minimum(lambda x: working_energy(x, symmetric_rule(x)), M)
xs_total = minimum(lambda x: total_energy(x, symmetric_rule(x)), M)
assert np.allclose(xs_force, xs_work, atol=1e-9)
assert np.max(np.abs(xs_force - exact[:M])) > 1e-6
assert np.max(np.abs(xs_force - xs_total)) > 1e-6

# general rule: both gradient gaps, and a force field without potential
trial = np.array([-0.015, 0.004])
y_trial = dipole_rule(trial)
g_trial = inner_gradient(trial, y_trial)
gap_w = gradient(lambda x: working_energy(x, dipole_rule(x)),
                 trial, 1e-3) - g_trial
gap_t = gradient(lambda x: total_energy(x, dipole_rule(x)),
                 trial, 1e-3) - g_trial
f_trial = outer_load(trial)
assert np.allclose(gap_w, 0.5 * (-C @ y_trial - B.T @ f_trial), atol=1e-6)
assert np.allclose(gap_t, B.T @ (A @ y_trial - f_trial), atol=1e-6)
xd_force, jac_dip = force_root(dipole_rule, M)
xd_work = minimum(lambda x: working_energy(x, dipole_rule(x)), M)
asymmetry = jac_dip[1, 0] - jac_dip[0, 1]
assert abs(asymmetry) > 1.0

# ---------- dependence on the size of the inner region ----------
errors = {}
for m in (1, 2, 3, 4, 6, 9, 19):
    y_m = far_rule[m:]
    xf, _ = force_root(lambda x: y_m, m)
    xw = minimum(lambda x: working_energy(x, y_m), m)
    errors[m] = (xf[-1] - exact[m - 1], xw[-1] - exact[m - 1])
assert abs(errors[1][1]) < abs(errors[1][0])      # accidental cancellation
assert all(abs(errors[m][0]) < abs(errors[m][1]) for m in errors if m > 1)
fall_force = errors[9][0] / errors[19][0]
fall_work = errors[9][1] / errors[19][1]
assert abs(fall_force / 2**4 - 1) < 0.1
assert abs(fall_work / 2**2 - 1) < 0.1


# ---------- neglected effects ----------
def relaxed_chain(coulomb_curved, springs_curved):
    def residual(u):
        s = np.diff(np.concatenate(([0.0], u, [0.0])))
        pull = G * RHO * (1 - np.exp(-s / RHO)) if springs_curved else G * s
        r = radius + u if coulomb_curved else radius
        push = coulomb * EXTRA_CHARGE * charge / r**2
        return K * u + pull[:-1] - pull[1:] - push
    u, _, flag, message = fsolve(residual, exact, xtol=1e-12,
                                 full_output=True)
    assert np.max(np.abs(residual(u))) < 1e-7, message
    return u


u_coulomb = relaxed_chain(True, False)
u_springs = relaxed_chain(False, True)
u_both = relaxed_chain(True, True)

i, j = site[:, None], site[None, :]
distance = np.abs(i - j)
direct = np.where(distance >= 2, 1.0 / np.maximum(distance, 1)**3, 0.0)
dipoles = (-2 * coulomb * np.outer(charge, charge) / SPACING**3
           * (direct - 1.0 / (i + j)**3))
assert np.linalg.eigvalsh(H + dipoles)[0] > 0
u_dipole = np.linalg.solve(H + dipoles, load)

bare_load = load.copy()
bare_load[0] *= EPS_EL
u_bare = np.linalg.solve(H, bare_load)

# quantum spread of ion 1 (masses of oxygen and magnesium, impurity fixed)
mass = np.where(site % 2 == 1, 15.999, 24.305) * const.atomic_mass
stiff_si = H * const.e * 1e18
w2, modes = np.linalg.eigh(stiff_si / np.sqrt(np.outer(mass, mass)))
omega = np.sqrt(w2)


def spread(temperature):
    factor = 1.0
    if temperature > 0:
        factor = 1 / np.tanh(const.hbar * omega
                             / (2 * const.k * temperature))
    variance = np.sum(modes[0]**2 * const.hbar * factor / (2 * omega))
    return np.sqrt(variance / mass[0]) * 1e12   # pm


# the two conditions with curved Coulomb terms and inner springs
xa_force, _ = force_root(frozen_rule, M, 1e-4, True)
xa_work = minimum(lambda x: working_energy(x, frozen, True), M, 1e-4)
left_anh = -inner_gradient(xa_work, frozen, 1e-4, True)
curvature = G * np.exp(-(frozen[0] - xa_work[-1]) / RHO)
assert abs(left_anh[-1] - 0.5 * curvature * frozen[0]) < 1e-3
assert abs(xa_force[-1] - xa_work[-1]) > 5e-5

# ---------- output ----------
PM = 1e3


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


print(f"ions in arm: {N}; inner ions in main case: {M}")
print(f"spacing {SPACING} nm; ion charge {ION_CHARGE} e; "
      f"extra charge {EXTRA_CHARGE} e")
print(f"electronic screening {EPS_EL}; repulsion range {RHO} nm")
print(f"K = {K} eV/nm^2; G = {G} eV/nm^2; K+4G = {kappa} eV/nm^2")
for n in (1, 2, 3):
    print(f"ion {n}: load {load[n-1]:.4f} eV/nm, exact {exact[n-1]*PM:.4f}"
          f" pm, far-field rule {far_rule[n-1]*PM:.4f} pm")
show("n^2 x relative error of rule at n=20", far_coefficient, "(no unit)")
show("predicted limit 6G/(K+4G)", 6 * G / kappa, "(no unit)")
print("Frozen outer rule, two inner ions (ion 1, ion 2):")
for name, x in (("exact", exact[:M]), ("zero force", x_force),
                ("minimum of Ew", x_work), ("minimum of full E", x_total)):
    print(f"  {name}: {x[0]*PM:.4f}, {x[1]*PM:.4f} pm")
show("force on ion 2 from outer displacements", outer_force[-1], "eV/nm")
show("force left on ion 2 at minimum of Ew", left_force[-1], "eV/nm")
show("exact relaxation energy", exact_energy, "eV per arm", 6)
show("Ew at zero force", work_at_force, "eV per arm", 6)
show("Ew at its minimum", work_at_min, "eV per arm", 6)
show("full E at zero force", full_at_force, "eV per arm", 6)
print("Error of outermost inner ion (zero force, minimum of Ew):")
for m in errors:
    print(f"  {m} inner: {errors[m][0]*PM:.6f}, {errors[m][1]*PM:.6f} pm")
print(f"error ratio, 9 to 19 inner ions: force {fall_force:.2f}, "
      f"Ew {fall_work:.2f}")
print("Other outer rules, displacement of ion 2:")
print(f"  symmetric rule: force {xs_force[1]*PM:.4f}, Ew "
      f"{xs_work[1]*PM:.4f}, full E {xs_total[1]*PM:.4f} pm")
print(f"  dipole rule: force {xd_force[1]*PM:.4f}, Ew "
      f"{xd_work[1]*PM:.4f} pm")
show("  dipole rule, Jacobian asymmetry", asymmetry, "eV/nm^2")
print("Neglected effects, displacement of ion 1:")
for name, u in (("harmonic toy", exact), ("curved Coulomb", u_coulomb),
                ("curved springs", u_springs), ("both curved", u_both),
                ("farther dipole coupling, no on-site terms", u_dipole),
                ("ion 1 load unscreened", u_bare)):
    show("  " + name, u[0] * PM, "pm", 3)
show("zero-point spread of ion 1 (rms)", spread(0), "pm", 3)
show(f"spread of ion 1 at {TEMPERATURE:.0f} K (rms)",
     spread(TEMPERATURE), "pm", 3)
print(f"anharmonic toy, ion 2: force {xa_force[1]*PM:.4f}, "
      f"Ew {xa_work[1]*PM:.4f} pm")
show("anharmonic toy, force left on ion 2", left_anh[-1], "eV/nm")
print("tests ok")
```

Running it gives:

```
ions in arm: 200; inner ions in main case: 2
spacing 0.21 nm; ion charge 2.0 e; extra charge 1.0 e
electronic screening 3.0; repulsion range 0.03 nm
K = 800.0 eV/nm^2; G = 200.0 eV/nm^2; K+4G = 1600.0 eV/nm^2
ion 1: load -21.7682 eV/nm, exact -17.9289 pm, far-field rule -13.6051 pm
ion 2: load 5.4420 eV/nm, exact 1.2674 pm, far-field rule 3.4013 pm
ion 3: load -2.4187 eV/nm, exact -1.6769 pm, far-field rule -1.5117 pm
n^2 x relative error of rule at n=20: 0.7498 (no unit)
predicted limit 6G/(K+4G): 0.7500 (no unit)
Frozen outer rule, two inner ions (ion 1, ion 2):
  exact: -17.9289, 1.2674 pm
  zero force: -17.9242, 1.2957 pm
  minimum of Ew: -17.9026, 1.4253 pm
  minimum of full E: -17.9242, 1.2957 pm
force on ion 2 from outer displacements: -0.3023 eV/nm
force left on ion 2 at minimum of Ew: -0.1512 eV/nm
exact relaxation energy: -0.201658 eV per arm
Ew at zero force: -0.201550 eV per arm
Ew at its minimum: -0.201559 eV per arm
full E at zero force: -0.201640 eV per arm
Error of outermost inner ion (zero force, minimum of Ew):
  1 inner: 0.355645, 0.072205 pm
  2 inner: 0.028317, 0.157890 pm
  3 inner: 0.014666, -0.058278 pm
  4 inner: -0.001294, 0.045391 pm
  6 inner: -0.000675, 0.023144 pm
  9 inner: 0.000174, -0.011498 pm
  19 inner: 0.000011, -0.002907 pm
error ratio, 9 to 19 inner ions: force 15.92, Ew 3.96
Other outer rules, displacement of ion 2:
  symmetric rule: force 1.3241, Ew 1.3241, full E 1.2835 pm
  dipole rule: force 1.1575, Ew 1.5957 pm
  dipole rule, Jacobian asymmetry: -5.6688 eV/nm^2
Neglected effects, displacement of ion 1:
  harmonic toy: -17.929 pm
  curved Coulomb: -22.742 pm
  curved springs: -17.601 pm
  both curved: -21.789 pm
  farther dipole coupling, no on-site terms: -17.304 pm
  ion 1 load unscreened: -55.277 pm
zero-point spread of ion 1 (rms): 4.854 pm
spread of ion 1 at 300 K (rms): 5.478 pm
anharmonic toy, ion 2: force 1.7901, Ew 1.9399 pm
anharmonic toy, force left on ion 2: -0.1696 eV/nm
tests ok
```
